# Interferogram pure-shift NMR: chunking sidebands and the sensitivity of active-spin refocusing: test program

```python
"""
Interferogram pure-shift NMR: chunking sidebands and sensitivity.

Results under test
  * Chunks of length tau, with the coupling J refocused at each chunk centre,
    give lines at nu + n/tau of amplitude
        c_n = (-1)^n x sin(x) / (x^2 - n^2 pi^2),   x = pi J tau / 2,
    so sidebands are close to (J tau)^2 / (4 n^2).
  * A time-symmetric refocusing element retains the position-averaged
    probability that the active spin flips and the passive spin does not.
    Slice: effective width / gradient spread, with S outside the slice.
    Double-saltire PSYCHE: the flip probability of a single spin is eta, and
    the retained signal is lower because S may flip too;
    eta = sin^2(b) (1 - 3/4 sin^2(b)), b = flip angle
    of one sweep component; eta -> b^2 at small angle.
Symbols: I active spin, S passive spin; offsets and J in Hz, times in s.
Weak coupling is assumed throughout.
Two-spin basis order: aa, ab, ba, bb (first letter I, second letter S).
"""
import numpy as np

pi = np.pi
J = 7.0
tau = 20e-3
n_chunks = 32
separation = 100.0
spread = 10000.0

# ---------- density-matrix simulation of the complete sequence ----------
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
one = np.eye(2)
Ix, Iy = np.kron(sx, one), np.kron(sy, one)
I_plus = Ix + 1j * Iy
hard_180 = np.kron(-2j * sx, -2j * sx)
active_180 = np.kron(-2j * sx, one)
mI = np.array([0.5, 0.5, -0.5, -0.5])
mS = np.array([0.5, -0.5, 0.5, -0.5])


def interferogram(coupling, chunk, gap, nu=100.0, nu_passive=350.0, m=200):
    """Join chunks; gap is the delay between hard pulse and active element."""
    energy = 2 * pi * (nu * mI + nu_passive * mS + coupling * mI * mS)

    def free(d):
        return np.diag(np.exp(-1j * energy * d))

    u = (np.arange(m) + 0.5) * chunk / m
    phases = np.exp(-1j * (energy[:, None] - energy[None, :])[:, :, None] * u)
    times, signal = [], []
    for k in range(n_chunks + 1):
        half = k * chunk / 2
        U = free(half) @ active_180 @ free(gap) @ hard_180 @ free(half)
        rho = U @ Ix @ U.conj().T
        s = np.einsum('ab,abu,ba->u', rho, phases, I_plus)
        t = k * chunk - gap + u
        keep = (t > 0) & (t < n_chunks * chunk)
        times.append(t[keep])
        signal.append(s[keep])
    return np.concatenate(times), np.concatenate(signal)


def line(data, chunk, n, nu=100.0):
    t, s = data
    return np.mean(s * np.exp(-2j * pi * (nu + n / chunk) * t))


def c_formula(n, coupling, chunk):
    x = pi * coupling * chunk / 2
    return (-1) ** n * x * np.sin(x) / (x**2 - (n * pi) ** 2)


centred = interferogram(J, tau, tau / 2)
sim = {n: line(centred, tau, n) for n in range(-3, 4)}
for n, value in sim.items():
    exact = c_formula(n, J, tau)
    assert abs(value - exact) < 2e-3 * abs(exact), (n, value, exact)
assert abs(sim[0].real - (1 - (pi * J * tau) ** 2 / 24)) < 1e-4
for n in (1, 2, 3):
    # next order in (pi J tau)^2 is below two per cent here
    assert abs(abs(sim[n]) / ((J * tau) ** 2 / (4 * n**2)) - 1) < 0.02

short = interferogram(J, tau / 2, tau / 4)
scaling = abs(sim[1]) / abs(line(short, tau / 2, 1))
assert abs(scaling - 4) < 0.08

uncentred = interferogram(J, tau, 0.0)
off_centre = {n: abs(line(uncentred, tau, n)) for n in (1, 2)}
for n, value in off_centre.items():
    lead = (J * tau) ** 2 / (4 * n**2) * np.sqrt(1 + (pi * n) ** 2)
    assert abs(value / lead - 1) < 0.04

# several passive spins: Fourier coefficient of the product of cosines
J_list = np.array([7.0, 7.0, 12.0])
tau_multi = 10e-3
v = ((np.arange(4000) + 0.5) / 4000 - 0.5) * tau_multi
product = np.prod(np.cos(pi * J_list[:, None] * v), axis=0)
multi_side = np.mean(product * np.cos(2 * pi * v / tau_multi))
multi_lead = tau_multi**2 * np.sum(J_list**2) / 4
assert abs(multi_side / multi_lead - 1) < 0.05


# ---------- propagation through shaped refocusing elements ----------
def propagate(angles, dt, energy):
    """energy: (levels, positions) in rad/s; returns U[out, position, in]."""
    d, n_pos = energy.shape
    half = np.exp(-0.5j * energy * dt)[:, :, None]
    full = half**2
    U = np.zeros((d, n_pos, d), complex)
    for i in range(d):
        U[i, :, i] = 1
    U *= half
    for a in angles:
        c, s = np.cos(a / 2), -1j * np.sin(a / 2)
        pulse = np.array([[c, s], [s, c]])
        if d == 4:
            pulse = np.kron(pulse, pulse)
        U = (pulse @ U.reshape(d, -1)).reshape(d, n_pos, d)
        U *= full
    return U * half.conj()


def one_spin(angles, dt, offsets):
    """Signed amplitude of I+ -> I- and flip probability at each offset."""
    U = propagate(angles, dt, 2 * pi * np.array([0.5 * offsets, -0.5 * offsets]))
    return U[1, :, 0] * U[0, :, 1].conj(), abs(U[1, :, 0]) ** 2


def two_spin(angles, dt, offsets):
    """Signed amplitude of I+ -> I- with the state of S unchanged."""
    energy = 2 * pi * (np.outer(mI, offsets) + np.outer(mS, offsets + separation)
                       + J * (mI * mS)[:, None])
    U = propagate(angles, dt, energy)
    return 0.5 * (U[2, :, 0] * U[0, :, 2].conj() + U[3, :, 1] * U[1, :, 3].conj())


# PSYCHE: two identical saltires, each a sum of an up and a down sweep;
# signal fractions sum over all offsets, also those outside the sweep
T_saltire, dt_p = 15e-3, 10e-6
sweep_rate = spread / T_saltire
n_half = int(round(T_saltire / dt_p))
t_p = (np.arange(n_half) + 0.5) * dt_p
shape = np.tile(2 * np.cos(pi * sweep_rate * (t_p - T_saltire / 2) ** 2), 2)
step_p = 10.0
offsets_p = np.arange(-10000.0, 10000.0 + step_p / 2, step_p)


def eta_formula(b):
    return np.sin(b) ** 2 * (1 - 0.75 * np.sin(b) ** 2)


betas = [3, 10, 20, 30]
eta, flip = {}, {}
for b in betas:
    omega1 = np.radians(b) * np.sqrt(sweep_rate)
    amp, P = one_spin(omega1 * shape * dt_p, dt_p, offsets_p)
    # symmetric element: every position contributes with the same sign
    assert np.max(abs(amp - P)) < 1e-8
    flip[b] = P
    eta[b] = np.sum(amp).real * step_p / spread

# small-angle limit from the pulse energy
omega_small = np.radians(3) * np.sqrt(sweep_rate)
energy_rule = np.sum((omega_small * shape) ** 2) * dt_p / (4 * spread)
assert abs(eta[3] / energy_rule - 1) < 0.01
finite_sweep = 1 / (2 * np.sqrt(spread * T_saltire))
assert abs(energy_rule / np.radians(3) ** 2 - 1 - finite_sweep) < 0.01
# angle dependence, normalised at 3 degrees to remove the finite-sweep factor
for b in (10, 20, 30):
    measured = eta[b] / eta[3]
    expected = eta_formula(np.radians(b)) / eta_formula(np.radians(3))
    assert abs(measured / expected - 1) < 0.04, (b, measured, expected)

beta = 20
omega1 = np.radians(beta) * np.sqrt(sweep_rate)
psyche_angles = omega1 * shape * dt_p
# breaking the time symmetry by 1 ms of extra precession destroys the signal
late = np.concatenate([psyche_angles, np.zeros(100)])
amp_late, _ = one_spin(late, dt_p, offsets_p)
eta_late = abs(np.sum(amp_late)) * step_p / spread
assert eta_late < 0.2 * eta[beta]

# both spins flipped, averaged over shift differences of 500 to 1490 Hz
recoupled = {}
for b in (10, 20, 30):
    inner = flip[b][abs(offsets_p) <= 4000]
    both = np.mean([np.mean(inner[:-m] * inner[m:]) for m in range(50, 150)])
    assert abs(both / np.mean(inner) ** 2 - 1) < 0.10, (b, both)
    recoupled[b] = both / (np.mean(inner) - both)

# two coupled spins, J active during the whole element
amp2 = two_spin(psyche_angles, dt_p, offsets_p)
assert np.max(abs(amp2.imag)) < 1e-8 and amp2.real.min() > -1e-8
wanted_psyche = np.sum(amp2.real) * step_p / spread
m_sep = int(round(separation / step_p))
P = flip[beta]
no_J = np.sum(P[:-m_sep] * (1 - P[m_sep:])) * step_p / spread
assert abs(wanted_psyche / no_J - 1) < 0.05

# slice selection: Gaussian 180 degree pulse truncated at one per cent
T_gauss, dt_g, step_g = 40e-3, 50e-6, 1.0
t_g = (np.arange(int(round(T_gauss / dt_g))) + 0.5) * dt_g - T_gauss / 2
gauss = np.exp(np.log(0.01) * (2 * t_g / T_gauss) ** 2)
gauss_angles = pi * gauss / gauss.sum()
offsets_g = np.arange(-600.0, 600.5, step_g)
_, P_g = one_spin(gauss_angles, dt_g, offsets_g)
width_eff = np.sum(P_g) * step_g
m_g = int(round(separation / step_g))
overlap = np.sum(P_g[:-m_g] * P_g[m_g:]) * step_g
wanted_slice = np.sum(two_spin(gauss_angles, dt_g, offsets_g).real) * step_g / spread
assert abs(wanted_slice / (width_eff / spread) - 1) < 0.03

# ---------- noise: one joined record against the average of all scans ----------
rng = np.random.default_rng(4)
m_pts = 80
noise = rng.normal(size=(n_chunks, n_chunks * m_pts, 2)) @ np.array([1, 1j])
joined = noise[:, :m_pts].reshape(-1)
noise_ratio = np.std(np.fft.fft(joined)) / np.std(np.fft.fft(noise.mean(axis=0)))
assert abs(noise_ratio / np.sqrt(n_chunks) - 1) < 0.10

c0 = sim[0].real
snr_psyche = 2 * c0 * wanted_psyche / np.sqrt(n_chunks)
snr_slice = 2 * c0 * wanted_slice / np.sqrt(n_chunks)

print(f"Coupling J = {J:.1f} Hz; chunk tau = {tau*1e3:.1f} ms; chunks = {n_chunks}")
print(f"Joined record length = {n_chunks*tau:.2f} s; sideband spacing = {1/tau:.1f} Hz")
print(f"pi J tau = {pi*J*tau:.4f} rad")
print(f"Central line, simulated = {c0:.5f}; formula = {c_formula(0, J, tau):.5f}")
for n in (1, 2, 3):
    print(f"Sideband n={n}: simulated {sim[n].real:+.6f}, exact formula "
          f"{c_formula(n, J, tau):+.6f}, leading size {(J*tau)**2/(4*n*n):.6f}")
print(f"First sideband / central line = {100*abs(sim[1])/c0:.3f} %")
print(f"First-sideband ratio, tau against tau/2 = {scaling:.3f}")
for n in (1, 2):
    print(f"Uncentred chunks, sideband n={n}: size {off_centre[n]:.5f}, "
          f"{off_centre[n]/abs(sim[n]):.2f} times centred")
print(f"tau for a 0.1 % first sideband (leading order) = {2e3*np.sqrt(1e-3)/J:.2f} ms")
print(f"Couplings {J_list.tolist()} Hz, tau = {tau_multi*1e3:.0f} ms: "
      f"first sideband {multi_side:.5f}, sum rule {multi_lead:.5f}")
print(f"Gradient spread = sweep width = {spread/1e3:.1f} kHz")
print(f"Shift difference of coupled spins = {separation:.0f} Hz")
print(f"Saltire length = {T_saltire*1e3:.0f} ms (two used)")
print(f"RF amplitude per sweep component at {beta} deg = {omega1/(2*pi):.2f} Hz")
print(f"Finite-sweep correction 1/(2 sqrt(spread*T)) = {100*finite_sweep:.2f} %")
print(f"Energy rule at 3 deg = {100*energy_rule:.4f} %")
for b in betas:
    print(f"PSYCHE beta={b} deg: flip fraction simulated {100*eta[b]:.3f} %, "
          f"formula {100*eta_formula(np.radians(b)):.3f} %, "
          f"beta^2 {100*np.radians(b)**2:.3f} %")
for b in (10, 20, 30):
    print(f"PSYCHE beta={b} deg: recoupled/wanted (no J in element, mean over larger shift differences) = "
          f"{100*recoupled[b]:.2f} %")
print(f"Signal left after 1 ms asymmetry, {beta} deg = {100*eta_late:.3f} %")
print(f"PSYCHE wanted signal (all offsets), two spins with J, {beta} deg = {100*wanted_psyche:.3f} %")
print(f"Same without J in the element = {100*no_J:.3f} %")
print(f"Gaussian 180 deg pulse length = {T_gauss*1e3:.0f} ms")
print(f"Gaussian effective slice width = {width_eff:.2f} Hz")
print(f"Effective width times pulse length = {width_eff*T_gauss:.3f} (no unit)")
print(f"Slice wanted signal, two spins with J = {100*wanted_slice:.4f} %")
print(f"Slice recoupled/wanted (no J in element) = {100*overlap/(width_eff-overlap):.4f} %")
print(f"PSYCHE (all offsets) / slice signal ratio, recoupling not matched = {wanted_psyche/wanted_slice:.2f}")
print(f"Equal-S/N time ratio, slice / PSYCHE (all offsets), recoupling not matched = {(wanted_psyche/wanted_slice)**2:.0f}")
print(f"Slice width that would match PSYCHE (all offsets) if S never flipped = {wanted_psyche*spread:.0f} Hz")
print(f"Noise ratio joined/averaged = {noise_ratio:.3f}; sqrt(N) = {np.sqrt(n_chunks):.3f}")
print(f"Equal-time S/N against ordinary doublet: PSYCHE (all offsets) {100*snr_psyche:.3f} %, "
      f"slice {100*snr_slice:.4f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Coupling J = 7.0 Hz; chunk tau = 20.0 ms; chunks = 32
Joined record length = 0.64 s; sideband spacing = 50.0 Hz
pi J tau = 0.4398 rad
Central line, simulated = 0.99196; formula = 0.99196
Sideband n=1: simulated +0.004884, exact formula +0.004885, leading size 0.004900
Sideband n=2: simulated -0.001216, exact formula -0.001217, leading size 0.001225
Sideband n=3: simulated +0.000540, exact formula +0.000540, leading size 0.000544
First sideband / central line = 0.492 %
First-sideband ratio, tau against tau/2 = 3.991
Uncentred chunks, sideband n=1: size 0.01595, 3.27 times centred
Uncentred chunks, sideband n=2: size 0.00768, 6.31 times centred
tau for a 0.1 % first sideband (leading order) = 9.04 ms
Couplings [7.0, 7.0, 12.0] Hz, tau = 10 ms: first sideband 0.00600, sum rule 0.00605
Gradient spread = sweep width = 10.0 kHz
Shift difference of coupled spins = 100 Hz
Saltire length = 15 ms (two used)
RF amplitude per sweep component at 20 deg = 45.36 Hz
Finite-sweep correction 1/(2 sqrt(spread*T)) = 4.08 %
Energy rule at 3 deg = 0.2853 %
PSYCHE beta=3 deg: flip fraction simulated 0.284 %, formula 0.273 %, beta^2 0.274 %
PSYCHE beta=10 deg: flip fraction simulated 3.057 %, formula 2.947 %, beta^2 3.046 %
PSYCHE beta=20 deg: flip fraction simulated 10.969 %, formula 10.671 %, beta^2 12.185 %
PSYCHE beta=30 deg: flip fraction simulated 20.630 %, formula 20.312 %, beta^2 27.416 %
PSYCHE beta=10 deg: recoupled/wanted (no J in element, mean over larger shift differences) = 3.26 %
PSYCHE beta=20 deg: recoupled/wanted (no J in element, mean over larger shift differences) = 12.75 %
PSYCHE beta=30 deg: recoupled/wanted (no J in element, mean over larger shift differences) = 26.91 %
Signal left after 1 ms asymmetry, 20 deg = 0.434 %
PSYCHE wanted signal (all offsets), two spins with J, 20 deg = 10.370 %
Same without J in the element = 10.381 %
Gaussian 180 deg pulse length = 40 ms
Gaussian effective slice width = 40.29 Hz
Effective width times pulse length = 1.612 (no unit)
Slice wanted signal, two spins with J = 0.4026 %
Slice recoupled/wanted (no J in element) = 0.0046 %
PSYCHE (all offsets) / slice signal ratio, recoupling not matched = 25.75
Equal-S/N time ratio, slice / PSYCHE (all offsets), recoupling not matched = 663
Slice width that would match PSYCHE (all offsets) if S never flipped = 1037 Hz
Noise ratio joined/averaged = 5.603; sqrt(N) = 5.657
Equal-time S/N against ordinary doublet: PSYCHE (all offsets) 3.637 %, slice 0.1412 %
ALL CHECKS PASSED
```
